\section*{Is Jander's powder-reaction equation exact for spherical grains?}

\section*{Question}

I am modelling a powder in which each grain turns into product from the outside inwards, with diffusion through the product layer as the slow step. For a grain of initial radius $R$ and converted volume fraction $\alpha$, I use Jander's equation,
\[
\left[1-(1-\alpha)^{1/3}\right]^2=\frac{2Kt}{R^2},
\]
where $K$ is the parabolic rate constant of a flat layer. The cube root comes from the volume of a sphere, so I took the equation to be exact for spheres. A colleague says that it is not, and that I should use the Ginstling--Brounshtein equation. My grains are round and the product takes up about as much room as the material it replaces. What is wrong with Jander's equation, and does it matter if I want to know how long full conversion takes?

\section*{Answer}

Your colleague is right. The cube root converts a layer thickness into a converted volume correctly for a sphere. The thickness itself, however, has been taken from the growth law of a flat layer. Spherical geometry has entered the volume but not the diffusion.

\subsection*{The current through a spherical shell}

Let the unreacted core have radius $r$, and let the product fill the shell from $r$ to $R$. I assume that the reactant covers the whole grain from the start, that the compositions at both faces of the shell are fixed, that the reaction at the core is fast, and that the product occupies the volume of the material consumed. The outer radius then stays at $R$.

Let $c$ be the concentration of the mobile species above its value at the core, so that $c=0$ at the core and $c=\Delta c$ at the outer surface. Assume for now that the shell stores so little of this species that the diffusion is steady at each instant. The inward current $I$, in units per time, is then the same through every sphere of radius $r'$ in the shell:
\begin{equation}
I=4\pi r'^2D(c)\frac{dc}{dr'} .
\end{equation}
The sign is positive because $c$ rises outwards and the species moves inwards. Dividing by $4\pi r'^2$ and integrating from $r$ to $R$ gives
\begin{equation}
\frac{I}{4\pi}\left(\frac1r-\frac1R\right)=\int_0^{\Delta c}D\,dc,
\qquad
I=4\pi\frac{rR}{R-r}\int_0^{\Delta c}D\,dc .
\end{equation}
The diffusivity may depend on composition, since only its integral enters.

Each arriving unit consumes a core volume $v$. The core volume $4\pi r^3/3$ therefore falls at the rate $vI$, which means $4\pi r^2\,dr/dt=-vI$. With $K=v\int_0^{\Delta c}D\,dc$,
\begin{equation}
\frac{dr}{dt}=-\frac{KR}{r(R-r)} .
\label{eq:sphere}
\end{equation}

In a flat layer of thickness $R-r$, the flux is $\int D\,dc/(R-r)$ and the boundary moves according to
\begin{equation}
\frac{dr}{dt}=-\frac{K}{R-r} .
\label{eq:flat}
\end{equation}
This is Jander's assumption. With $y=R-r$ it reads $y\,dy/dt=K$, so $y^2=2Kt$, and inserting $y=R[1-(1-\alpha)^{1/3}]$ gives your equation.

The two speeds differ by the factor $R/r$. In a sphere the outer parts of the shell have more area than the core, so they resist the current less than a flat layer built on the core's area would. When $r=0.4R$, the planar flux is 40\% of the spherical one. As the core shrinks, the discrepancy grows without limit.

\subsection*{Integrating both laws}

Separating the variables in Eq.~\eqref{eq:sphere} and integrating from the start, when the core radius is $R$, gives
\begin{align}
KRt&=\int_r^R(Rr'-r'^2)\,dr'
=\frac{R(R^2-r^2)}2-\frac{R^3-r^3}3 \notag\\
&=\frac{R^3}{6}-\frac{Rr^2}{2}+\frac{r^3}{3}.
\end{align}
Multiply by $2/R^3$ and use $(r/R)^3=1-\alpha$. The constant terms are $1/3+2/3=1$, and
\begin{equation}
1-\frac{2\alpha}{3}-(1-\alpha)^{2/3}=\frac{2Kt}{R^2},
\end{equation}
which is the Ginstling--Brounshtein equation.

The comparison is easier in terms of the relative depth $x=1-r/R$. Putting $r/R=1-x$ in the time gives
\begin{align}
\frac{Kt_{\rm GB}}{R^2}
&=\frac16-\frac{1-2x+x^2}{2}+\frac{1-3x+3x^2-x^3}{3}\notag\\
&=\frac{x^2}{2}-\frac{x^3}{3},
\end{align}
because the constant and linear terms cancel. Jander's time is $Kt_{\rm J}/R^2=x^2/2$. At the same conversion and the same $K$,
\begin{equation}
\frac{t_{\rm J}}{t_{\rm GB}}=\frac{1}{1-2x/3}.
\label{eq:ratio}
\end{equation}
For a thin shell the ratio tends to one, as it must, since a thin shell is nearly flat. At full conversion $x=1$, so
\begin{equation}
t_{\rm GB}=\frac{R^2}{6K},\qquad
t_{\rm J}=\frac{R^2}{2K},\qquad
\frac{t_{\rm J}}{t_{\rm GB}}=3 .
\end{equation}
Jander's full conversion time is three times as long.

\subsection*{Where the factor of three builds up}

Take $R=1000$ nm and $K=100$ nm$^2$/s. Then $t_{\rm GB}=10^6/600=1667$ s, or 27.8 min, and $t_{\rm J}=10^6/200=5000$ s, or 83.3 min. The two formulas give the following times on the way:

\begin{center}
\begin{tabular}{ccccc}
$\alpha$ & shell (nm) & $t_{\rm GB}$ (s) & $t_{\rm J}$ (s) & ratio\\
0.10 & 34.5 & 5.8 & 6.0 & 1.02\\
0.50 & 206 & 184 & 213 & 1.16\\
0.90 & 536 & 923 & 1436 & 1.56\\
0.99 & 785 & 1468 & 3078 & 2.10\\
1.00 & 1000 & 1667 & 5000 & 3.00
\end{tabular}
\end{center}

Half conversion leaves a core of radius $0.79R$, and the planar law is still tolerable there. The last tenth of the volume is a core of radius $0.46R$. The spherical law needs $1667-923=744$ s to consume it, while Jander's needs $5000-1436=3564$ s.

The same error looks much smaller if you compare conversions at a fixed time. When the spherical law finishes, Jander's depth follows from $x^2/2=1/6$, so $x=1/\sqrt3$ and $\alpha=1-(1-1/\sqrt3)^3=0.92$. A curve of $\alpha$ against time can therefore look acceptable while its predicted finishing time is badly wrong.

There is also a consequence for fitting. If a grain obeys Eq.~\eqref{eq:sphere} and you extract a rate constant from Jander's formula, you obtain $R^2x^2/(2t_{\rm GB})$, which is $K$ times the ratio in Eq.~\eqref{eq:ratio}. In this example it rises from 116 nm$^2$/s at half conversion to 156 nm$^2$/s at $\alpha=0.9$, although the true $K$ is constant. Such a drift is not by itself evidence that the diffusivity is changing. The factor of three assumes the true $K$. If you insert a constant fitted in this way, Jander's full time is too long by $3/1.16=2.6$ for the value at half conversion and by $3/1.56=1.9$ for the value at $\alpha=0.9$.

\subsection*{Is the Ginstling--Brounshtein equation exact, then?}

It is the limit of negligible storage in the shell. For constant $D$ the error can be bounded. Define $u=c/\Delta c$, $\rho=r'/R$, $s=r/R$, $\tau=Kt/R^2$ and $S=v\Delta c$. Since $K=DS$, the diffusion equation for $w=\rho u$ and the motion of the core are
\begin{equation}
S\frac{\partial w}{\partial\tau}=\frac{\partial^2w}{\partial\rho^2},
\qquad
\frac{ds}{d\tau}=-\left.\frac{\partial u}{\partial\rho}\right|_{s},
\end{equation}
with $w(s)=0$ and $w(1)=1$. Because $u(s)=0$, the slope at the core is $w_\rho(s)=s\,u_\rho(s)=-s\,ds/d\tau$.

Multiply the diffusion equation by $1-\rho$ and integrate over the shell. On the left the time derivative can be taken outside, because $w$ vanishes at the moving limit. On the right, integration by parts gives $-(1-s)w_\rho(s)+w(1)-w(s)$. Hence
\begin{equation}
S\frac{d}{d\tau}\int_s^1(1-\rho)w\,d\rho
=1+s(1-s)\frac{ds}{d\tau}.
\end{equation}
Integrate from $\tau=0$, when there is no shell, and write $G(s)=\int_s^1\rho(1-\rho)\,d\rho$. This integral is the scaled Ginstling--Brounshtein time, and
\begin{equation}
\tau-G(s)=S\int_s^1\rho(1-\rho)u\,d\rho .
\end{equation}
Diffusion without sources keeps $u$ between its boundary values 0 and 1, so
\begin{equation}
G\le\tau\le(1+S)G .
\end{equation}
The number $S$ compares the amount stored in a shell filled to $\Delta c$ with the amount needed to convert the same volume. For $S=0.02$ the true time exceeds the Ginstling--Brounshtein time by at most 2\%. A finite-difference solution of the moving-boundary problem, followed until $r=0.02R$, gives a delay of 1.8\%. For $S=0.5$ the delay at the same point is 36\%, and the quasi-steady equation is then a poor approximation. These delays refer to $K=DS$. Storage also slows a flat layer, whose measured parabolic constant lies below $DS$ by 0.7\% for $S=0.02$ and by 14\% for $S=0.5$.

\subsection*{If the product takes up a different volume}

The factor of three belongs to equal volumes. If the product occupies $z$ times the volume consumed, the outer radius $b$ follows from $b^3=r^3+z(R^3-r^3)$. In the same quasi-steady limit, $b$ replaces $R$ in the shell current, so $K\,dt=-(r-r^2/b)\,dr$. Differentiating the relation for $b^3$ gives $r^2dr=-b^2db/(z-1)$. As $r$ runs from 0 to $R$, $b$ runs from $z^{1/3}R$ to $R$, and therefore
\begin{align}
Kt_z&=\frac{R^2}{2}-\int_0^R\frac{r^2}{b}\,dr
=\frac{R^2}{2}-\frac{1}{z-1}\int_R^{z^{1/3}R}b\,db\notag\\
&=\frac{R^2}{2}\left[1-\frac{z^{2/3}-1}{z-1}\right].
\end{align}
For $z\to1$ the fraction tends to $2/3$ and $R^2/6$ returns. Here $K$ is still $v\int_0^{\Delta c}D\,dc$. In a flat layer, consuming a thickness $y$ now gives a product thickness $Y=zy$, so $dy/dt=K/Y$ and $Y^2=2zKt$. A parabolic constant $Y^2/(2t)$ measured from the product thickness must therefore be divided by $z$ before it is used as $K$.

\subsection*{How this looks for a real powder}

The values of $R$ and $K$ above are meant as rough ones for alumina grains in zinc oxide at 1473 K, which form the spinel ZnAl$_2$O$_4$. I describe the transport as ZnO units moving inwards. The value of $K$ is an order of magnitude, not a measurement; it changes both times but not their ratio. Equal volumes is the assumption that this system plainly breaks. With rough molar volumes of 26 cm$^3$/mol for alumina and 40 cm$^3$/mol for the spinel, $z=1.54$. At fixed $K=v\int_0^{\Delta c}D\,dc$ the full time rises from 1667 to 1911 s. Jander's formula with this same $K$ still gives 5000 s, which is 2.6 times the full time rather than three. The factor changes if you insert a parabolic constant measured on a flat layer, because with unequal volumes that constant is no longer $K$. Taken from the product thickness it is $zK$, and Jander's time is 1.7 times the full time; taken from the consumed thickness it is $K/z$, and the factor is 4.0. The storage parameter $S=0.02$ is likewise an assumed rough value. Cracking, stress from the expansion and incomplete contact between grains are outside the model, and I have not estimated them.

Other influences can be sized, each relative to the 1667 s of the equal-volume model:
\begin{itemize}
\item \textbf{Grain size.} The time scales as $R^2$, so a grain with a 20\% larger radius needs 2400 s, which is 44\% more.
\item \textbf{Temperature.} With an Arrhenius $K$ and a rough activation energy of $E=4$ eV, 10 K more raises $K$ by 24\%. Tripling $K$ requires $1/T'=1/T-k_{\rm B}\ln3/E$, a rise of 53 K. In the equal-volume model, that is how much too hot you would set the furnace if you used Jander's formula to finish in 1667 s.
\item \textbf{Heating.} Integrating the Arrhenius factor over a ramp of 10 K/min, from 700 K below the final temperature, gives growth equivalent to 264 s at that temperature, or 16\% of the full time. Because early growth is fast, this already converts about 58\% of the grain.
\item \textbf{Interface reaction.} Suppose the core recedes at $k_su_i$, where $u_i$ is the value of $u$ at the core and $c$ is now measured from the core value that a fast reaction would hold. For constant $D$, steady diffusion supplies $(1-u_i)KR/[r(R-r)]$. Equating the two and eliminating $u_i$ shows that the reciprocal speeds add, so the full time grows by $R/k_s$. A delay below 10\% in the full time requires $k_s$ above 6 nm/s. Early times are affected far more: at 6 nm/s the time to $\alpha=0.1$ doubles, from 5.8 to 11.6 s.
\end{itemize}

For your grains, use the Ginstling--Brounshtein equation if the volumes are nearly equal, $S$ is small and the interface reaction is fast. It describes one grain size, so for a powder it must be averaged over the size distribution, and the largest grains set the finishing time. For a volume-weighted lognormal distribution with median radius 1000 nm and a width of 0.2 in $\ln R$, 99\% conversion takes about 2060 s instead of 1468 s. If the volumes differ and $S$ is small, the formula with $z$ gives the time for full conversion, but not for partial conversion. For equal volumes and diffusion control, Jander's equation remains serviceable while the shell is thin: by Eq.~\eqref{eq:ratio}, its time is too long by about $2x/3$ of the spherical value when $x$ is small. At $x=0.5$ the excess is already 50\%.
